# False convergence of GW gaps at a small dielectric cutoff

**The argument under review.** The manuscript computes the band gap of ZnO in one-shot GW. The dielectric matrix is truncated at a few Ry. The number of empty bands is then raised until the gap stops moving, and the authors write: "The gap is flat against the number of bands, so it is converged. The remaining difference from experiment is therefore an error of the GW approximation."

The flatness is an observation, and I do not dispute it. The question is whether the "so" follows. The scan varied one parameter while another was held small, and the two parameters act on the same sum.

## What the band sum contains

I use Hartree atomic units in formulas. Cutoffs and band energies are quoted in Ry, so that a wavevector \(K\) in bohr\(^{-1}\) corresponds to \(K^2\) Ry. Gap shifts are in eV. Orbitals are taken real, the mean-field potential local and the system closed-shell.

Let \(W_c\) be the screened interaction minus the bare one. For a frequency \(\omega\) inside the gap, the frequency integral of the correlation self-energy can be turned onto the imaginary axis:

\[
\Sigma_n(\omega)=-\frac{1}{2\pi}\sum_m\int_{-\infty}^{\infty}\!du\,\frac{W_{nm}(iu)}{\omega+iu-\varepsilon_m},\qquad
W_{nm}(iu)=-\sum_s\frac{2\Omega_s|w^s_{nm}|^2}{\Omega_s^2+u^2}.
\]

Here \(\Omega_s\) are the excitation energies of the random-phase approximation (RPA), and \(w^s_{nm}\) is the coupling of the orbital pair \(nm\) to excitation \(s\). Put \(x=\omega-\varepsilon_m\). Since \(W_{nm}(iu)\) is even in \(u\), only the even part of \(1/(x+iu)\) survives, which is \(x/(x^2+u^2)\). With

\[
\int_{-\infty}^{\infty}\frac{du}{(\Omega_s^2+u^2)(x^2+u^2)}=\frac{\pi}{\Omega_s|x|(\Omega_s+|x|)},
\]

each term becomes \(|w^s_{nm}|^2\,\mathrm{sgn}(x)/(\Omega_s+|x|)\). Occupied bands have \(x>0\) and empty bands \(x<0\), so

\[
\Sigma_n(\omega)=\sum_s\left[\sum_{m\,\rm occ}\frac{|w^s_{nm}|^2}{\omega-\varepsilon_m+\Omega_s}+\sum_{m\,\rm empty}\frac{|w^s_{nm}|^2}{\omega-\varepsilon_m-\Omega_s}\right].
\tag{1}
\]

This form is then continued to \(\omega=\varepsilon_n\). The dielectric cutoff \(G_c\) enters through the coupling,

\[
w^s_{nm}=\sum_{0<|\mathbf G|\le G_c}a_s(\mathbf G)\,M_{mn}(\mathbf G),\qquad
M_{mn}(\mathbf G)=\langle m|e^{i\mathbf G\cdot\mathbf r}|n\rangle,
\]

where \(a_s(\mathbf G)\) is \(4\pi/(VG^2)\) times a Fourier component of the density fluctuation \(\rho_s\), and \(V\) is the cell volume. With k sampling, \(\mathbf G\) becomes \(\mathbf q+\mathbf G\).

I write \(\Delta(N,G_c)=\Sigma_c-\Sigma_v\) for the correlation part of the gap, with \(c\) the lowest empty state and \(v\) the highest occupied one. The same \(N\) bands are used in the screening and in (1). Exchange and mean-field terms are assumed converged separately; they depend on neither parameter.

## Why the curve becomes flat

Take one fixed \(\mathbf G\). For a local potential only the kinetic energy fails to commute with \(e^{i\mathbf G\cdot\mathbf r}\), and

\[
[H,e^{i\mathbf G\cdot\mathbf r}]=e^{i\mathbf G\cdot\mathbf r}\left(\frac{G^2}{2}+\mathbf G\cdot\mathbf p\right).
\]

Multiply by \(e^{-i\mathbf G\cdot\mathbf r}\) from the left, take the expectation value in \(n\), and insert a complete set of bands. A real orbital has \(\langle\mathbf p\rangle=0\), hence

\[
\sum_m(\varepsilon_m-\varepsilon_n)|M_{mn}(\mathbf G)|^2=\frac{G^2}{2}.
\tag{2}
\]

Bands below \(n\) give negative terms. Because \(\sum_m|M_{mn}|^2=1\), these add up to no less than \(-(\varepsilon_n-\varepsilon_0)\), where \(\varepsilon_0\) is the lowest level. The weight carried by bands above an energy \(E>\varepsilon_n\) therefore obeys

\[
\sum_{\varepsilon_m>E}|M_{mn}(\mathbf G)|^2\le\frac{G^2/2+\varepsilon_n-\varepsilon_0}{E-\varepsilon_n}.
\tag{3}
\]

To carry this over to the self-energy, apply the Cauchy–Schwarz inequality to the coupling: \(|w^s_{nm}|^2\le\sum_{\mathbf G}|a_s|^2\sum_{\mathbf G}|M_{mn}|^2\). The sum \(A=\sum_s\sum_{\mathbf G}|a_s(\mathbf G)|^2\) is finite for a finite set of \(\mathbf G\). The reason is that the RPA response differs from the independent-particle response by a product of two responses, which is of order \(\omega^{-4}\) at high frequency. The \(\omega^{-2}\) coefficients thus agree, so \(\sum_s\Omega_s|\rho_s(\mathbf G)|^2\) keeps its finite independent-particle value, and the lowest \(\Omega_s\) is positive. The denominators in (1) exceed \(E-\omega\) in size, so for given screening

\[
|\delta\Sigma_n(E)|\le\frac{A}{E-\omega}\sum_{|\mathbf G|\le G_c}\;\sum_{\varepsilon_m>E}|M_{mn}(\mathbf G)|^2\;\longrightarrow\;0 .
\]

The screening itself is built from the same kind of matrix elements and settles for the same reason. The curve must therefore become flat at any fixed \(G_c\), however small. What it approaches is \(\Delta(\infty,G_c)\). Nothing in the argument refers to \(\Delta(\infty,\infty)\), so the flatness carries no information about the distance between the two.

## What the cutoff has removed

Physically, a high band is nearly a plane wave of wavevector \(\mathbf K\), and a smooth orbital \(n\) reaches it only through \(\mathbf G\) close to \(\mathbf K\). If \(G_c\) is well below \(K\), the band is present in the sum but disconnected from it.

The size of the lost contribution follows to leading order in \(1/K\). At large wavevector the screening correction to the interaction is small, so (1) may be used with independent transitions from occupied \(v'\) to empty \(a\):

\[
\delta\Sigma_n=-2\sum_{v'a}\frac{|(nm|v'a)|^2}{(\varepsilon_m-\varepsilon_n)+(\varepsilon_a-\varepsilon_{v'})},
\]

where the factor 2 counts spin and \((nm|v'a)\) is the Coulomb integral between the two orbital products. Set \(m=V^{-1/2}e^{i\mathbf K\cdot\mathbf r}\). The product \(\phi_n m\) has its Fourier components near \(\mathbf K\), so its Coulomb potential is approximately \((4\pi/K^2)\phi_n m\), and

\[
(nm|v'a)\simeq\frac{4\pi}{K^2\sqrt V}\int\phi_n\phi_{v'}\,a\,e^{i\mathbf K\cdot\mathbf r}\,d\mathbf r .
\]

The states \(a\) that matter have wavevectors near \(-\mathbf K\). Both excitation energies are then close to \(K^2/2\), and the denominator is \(K^2\). Occupied states have negligible weight at such wavevectors, so the sum over \(a\) can be completed, which gives \(\int\phi_n^2\phi_{v'}^2\,d\mathbf r\). With the electron density \(n(\mathbf r)=2\sum_{v'}\phi_{v'}^2\),

\[
\delta\Sigma_n(\mathbf K)\simeq-\frac{16\pi^2}{V}\frac{D_n}{K^6},\qquad D_n=\int\phi_n^2(\mathbf r)\,n(\mathbf r)\,d\mathbf r .
\tag{4}
\]

There are \(V\,d^3K/(2\pi)^3\) such bands in \(d^3K\). All those beyond the cutoff together give

\[
-16\pi^2D_n\int_{G_c}^{\infty}\frac{4\pi K^2\,dK}{8\pi^3K^6}=-8D_n\int_{G_c}^{\infty}\frac{dK}{K^4}=-\frac{8D_n}{3G_c^3}.
\]

Both self-energies are lowered by what was missing, and \(\Delta\) grows by the difference (in the quasiparticle gap each shift is further scaled by the renormalization factor \(Z_n<1\) of its level):

\[
\Delta(\infty,\infty)-\Delta(\infty,G_c)\simeq\frac{8(D_v-D_c)}{3G_c^3}.
\tag{5}
\]

Since the number of retained \(\mathbf G\) vectors is \(N_G\simeq VG_c^3/(6\pi^2)\), this error falls as \(1/N_G\). Because \(K\simeq G\), a band limit at wavevector \(K_N\) leaves the same leading tail with \(K_N\) in place of \(G_c\), and the smaller of the two governs the error.

If \(D_v\simeq D_c\), the leading errors cancel in the gap although each level is still unconverged. They do not cancel when the valence state sits in compact, dense charge and the conduction state is extended. In ZnO the valence top mixes O 2p with the compact Zn 3d shell, while the conduction bottom is s-like and extended. Equation (5) then suggests an error of the sign that leaves the gap too small. It cannot give the size at a few Ry: it assumes \(G_c^2\) well above the mean \(p^2\) of the orbitals, which is about 20 Ry for an atomic Zn 3d state and about 5 Ry for O 2p. The sign is an inference from the character of the states; I have not evaluated \(D_v\) and \(D_c\) for ZnO.

## A case where both limits can be followed

Consider a cubic cell of side 8 bohr with one Gaussian well (depth 2 Ha, width 1 bohr) and two electrons. The Brillouin zone is sampled at \(\Gamma\), and the \(G=0\) Coulomb term is omitted. The parameters are round and stand for no material. The mean-field gap is 12.1 eV. All RPA poles are kept, so no plasmon-pole model enters, and \(\Sigma\) is taken at the mean-field energies. The full results are in the numerical output; these are selected values of \(\Delta\) in eV:

| Cutoff | N = 81 | N = 577 | N = 4385 |
|---|---|---|---|
| 4 Ry | −0.219 | −0.194 | −0.194 |
| 16 Ry | −0.050 | 0.300 | 0.305 |
| 64 Ry | −0.048 | 0.351 | 0.423 |

The first row shows the same kind of evidence as the manuscript's. From 577 to 4385 bands the gap moves by about \(10^{-5}\) eV, yet relative to the 64 Ry result it is short by \(0.423-(-0.194)=0.617\) eV. Even the sign is wrong: at 4 Ry correlation appears to narrow the gap, whereas at 64 Ry it widens it. Of the 0.617 eV, the valence level supplies 0.690 eV by moving down, and the conduction level takes back 0.073 eV by moving down as well.

The first column shows the reverse trap. With 81 bands, raising the cutoff from 16 to 64 Ry changes the gap by 0.002 eV, while 0.471 eV is missing. Low bands need only small \(\mathbf G\), so new \(\mathbf G\) vectors find little to connect. Flatness against the cutoff at small \(N\) is no better as evidence.

The ingredients of the analysis were tested separately. Equation (1) agrees with direct inversion of the dielectric matrix at midgap. The sum rule (2) holds for the occupied state at \(G=2.36\) bohr\(^{-1}\), with 2.776 Ha on both sides. For that \(\mathbf G\), the weight in bands above 16 Ry is \(9\times10^{-4}\), far below the bound of 0.33 from (3): the bound guarantees the plateau, but here the plateau arrives much sooner.

For the high-band law (4), bands between 16 and 25 Ry open the gap by 0.029 eV against a predicted 0.035 eV, a ratio of 0.83. Between 25 and 36 Ry the ratio is 0.90. The approach towards 1 is what a leading-order law should show.

The integrated law (5) is rougher. Here \(D_v-D_c=0.07022\) bohr\(^{-3}\), so the prefactor is \(\tfrac83\times0.07022\times27.21=5.10\) eV bohr\(^{-3}\). Between 36 and 64 Ry, where \(G_c\) goes from 6 to 8 bohr\(^{-1}\), it predicts

\[
5.10\left(\frac1{216}-\frac1{512}\right)=0.014\ \text{eV},
\]

whereas the computed change with all bands is \(0.423-0.406=0.017\) eV. Between 16 and 64 Ry it predicts 0.070 eV against a computed 0.118 eV. Limiting the bands instead of the \(\mathbf G\) vectors costs less: with the dielectric cutoff kept at 64 Ry, restricting the bands to 16 Ry removes \(0.4234-0.3505=0.073\) eV. The two truncations share the leading tail (5) but differ in the corrections to it. At 16 Ry the band limit loses about the predicted 0.070 eV and the dielectric cutoff much more. Part of this difference is shell counting in a small cell: the cutoff keeps 515 \(\mathbf G\) vectors while the band limit keeps 577 bands, because a shell of 72 vectors lies at 16.04 Ry.

The role of \(D_v-D_c\) was examined by replacing the well with a more diffuse one (depth 1.28 Ha, width 1.25 bohr). The difference \(D_v-D_c\) drops from 0.070 to 0.026 bohr\(^{-3}\), and the gap missing at 4 Ry drops from 0.617 to 0.287 eV. The order is as predicted. Strict proportionality is not found: between 4 and 64 Ry, (5) gives 0.627 and 0.234 eV for the two wells. The close match for the compact well is accidental, since at 9 Ry the same law gives 0.18 eV against a computed 0.26 eV.

## What would establish convergence

Bands and cutoff should be raised together, with the highest band energy at least comparable to the dielectric cutoff. In the model, joint limits of 4, 9, 16 and 36 Ry give −0.219, 0.141, 0.300 and 0.404 eV. This sequence shows openly that it has not settled, which the row at 4 Ry conceals.

The sequence can be extrapolated in \(1/G_c^3\). From 16 and 36 Ry,

\[
0.404+\frac{0.404-0.300}{1/64-1/216}\times\frac1{216}=0.448\ \text{eV}.
\]

The 64 Ry value plus the tail (5) gives an estimated limit of \(0.423+0.010=0.433\) eV. The extrapolation overshoots this by 0.015 eV, while the unextrapolated 36 Ry value falls short by 0.029 eV. The error is reduced but not removed, because the computed change between these cutoffs is steeper than \(1/G_c^3\). The estimated limit is itself uncertain by a few meV, since (5) was too small in the last interval. A third joint point is needed to judge any such extrapolation.

The orbital basis is a further ceiling. "All bands" means all bands that the basis can represent, and a small basis can make the gap look settled in both directions. With nonlocal pseudopotentials, (2) acquires extra commutator terms. The plateau at fixed \(G_c\) survives, because completeness alone forces the weight in (3) to vanish as \(E\) grows, although the bound itself is modified.

**Assessment.** The band scan is evidence that the band error is small at the chosen cutoff, but it leaves the cutoff error undetermined, so the discrepancy with experiment cannot yet be assigned to GW. False convergence of this kind has been documented for ZnO, where raising both parameters opens the gap. The opposite inference would be equally unsafe: a converged gap that lands near experiment does not by itself validate the method, since the value also depends on the frequency treatment, the starting functional, the pseudopotential or basis, and the k sampling. I ask the authors for a table in both parameters, with these other choices held fixed, before any conclusion about GW is drawn.

## Table of computed values

```
cell side 8.0 bohr, well depth 2.0 Ha, width 1.0 bohr
plane-wave basis cutoff 64 Ry
mean-field gap 12.139 eV
D_v 0.07937, D_c 0.00914 bohr^-3
midgap Sigma_v: poles -0.733827 eV, matrix inversion -0.733827 eV
sum rule at G = 2.356 bohr^-1: sum 2.77583 Ha, G^2/2 2.77583 Ha
weight in bands above 16 Ry: 9.10e-04, bound 0.331
band energy limits: 4 Ry, 9 Ry, 16 Ry, 36 Ry, all
number of bands N:  81, 251, 577, 1863, 4385
gap shift in eV, one row per dielectric cutoff, columns as above
  cutoff  4 Ry:  -0.2188   -0.1948   -0.1940   -0.1940   -0.1940
  cutoff  9 Ry:  -0.0690    0.1411    0.1585    0.1589    0.1589
  cutoff 16 Ry:  -0.0497    0.2241    0.3002    0.3054    0.3054
  cutoff 36 Ry:  -0.0476    0.2371    0.3504    0.4042    0.4062
  cutoff 64 Ry:  -0.0476    0.2371    0.3505    0.4095    0.4234
cutoff 4 Ry: change from N=577 to N=4385 is 0.00001 eV
cutoff 4 Ry: gap still missing 0.6174 eV
N=81: change from cutoff 16 to 64 Ry is 0.00211 eV
N=81: gap still missing 0.4710 eV
cutoff 4 to 64 Ry, all bands: v moves -0.6903 eV, c moves -0.0730 eV
bands 16-25 Ry add to gap: computed 0.02940 eV, law 0.03526 eV, ratio 0.834
bands 25-36 Ry add to gap: computed 0.01687 eV, law 0.01877 eV, ratio 0.899
estimated tail beyond 64 Ry 0.0100 eV, estimated limit 0.4334 eV
both at 36 Ry 0.4042 eV, extrapolated from 16 and 36 Ry 0.4480 eV
diffuse well: depth 1.28 Ha, width 1.25 bohr
D_v - D_c: compact 0.07022, diffuse 0.02620 bohr^-3
missing at cutoff 4 Ry: compact 0.6174 eV, diffuse 0.2867 eV
```
